**The result under comment.** An undoped semiconductor body lies under an oxide and a gate. $V_G$ is the gate voltage against the body contact, $V_{FB}$ the flat-band voltage, $\psi_s$ the surface potential, and $V\ge 0$ the voltage of the electron reservoir (an n-type contact to the channel) against the body contact. If electrons alone carry the space charge that matters, their charge per area $Q_I<0$ and the surface potential are

$$|Q_I|=2C_{ox}\phi_t\,W\!\left[\frac{K}{2\phi_tC_{ox}}\,e^{(V_G-V_{FB}-V)/(2\phi_t)}\right],\qquad \psi_s=V_G-V_{FB}-\frac{|Q_I|}{C_{ox}},$$

with $K=\sqrt{2\varepsilon_s kTn_i}$ and $\phi_t=kT/q$. Here $q>0$ is the elementary charge, $n_i$ the intrinsic density, $\varepsilon_s$ the permittivity of the body, and $C_{ox}=\varepsilon_{ox}/t_{ox}$ the oxide capacitance per area. $W$ is the principal branch of the Lambert function, defined by $We^{W}=y$.

**1. Premises and signs.** The problem is one-dimensional. The coordinate $x$ runs from the oxide interface, $x=0$, into the body. The potential $\psi(x)$ is zero where the intrinsic level coincides with the hole Fermi level. The field $F=-d\psi/dx$ is positive when it points into the body. The remaining premises are:

- The body has no net doping.
- Carriers obey Boltzmann statistics and see no quantum confinement.
- Each quasi-Fermi level is flat along $x$ through the layer that holds its carriers.
- The oxide has no charge in its volume. A charge per area $Q_f$ at its interface does not change with bias.

The carrier densities are then

$$n=n_i\,e^{(\psi-V)/\phi_t},\qquad p=n_i\,e^{-\psi/\phi_t}.$$

The sign of $V$ follows from the electron energy $-qV$: a positive reservoir voltage lowers the electron quasi-Fermi level and so lowers $n$ at a given $\psi$.

**2. Where the gate equation comes from.** Going from the gate to the body contact, the applied voltage is

$$V_G=\psi_s+\psi_{ox}+\phi_c ,$$

where $\psi_{ox}$ is the drop across the oxide and $\phi_c$ is a bias-independent sum of contact potentials. Let $Q_s$ be the total charge per area in the body. Neutrality of the whole stack puts $-(Q_s+Q_f)$ on the gate. As the oxide volume is free of charge, its field is uniform and

$$\psi_{ox}=-\frac{Q_s+Q_f}{C_{ox}} .$$

At flat band with $V=0$, both $\psi_s$ and $Q_s$ vanish. This defines $V_{FB}=\phi_c-Q_f/C_{ox}$. Subtraction leaves

$$V_G-V_{FB}=\psi_s-\frac{Q_s}{C_{ox}} .$$

For $Q_s<0$ the last term is $+|Q_s|/C_{ox}$. The fixed charge has gone into $V_{FB}$ and appears nowhere else.

**3. The integration that produces the square root.** With electrons as the sole charge, Poisson's equation reads

$$\varepsilon_s\frac{d^2\psi}{dx^2}=q\,n_i\,e^{(\psi-V)/\phi_t}.$$

Multiply by $d\psi/dx$. The left side becomes the derivative of $\tfrac12\varepsilon_s(d\psi/dx)^2$, and the right side that of $q\phi_t n_i e^{(\psi-V)/\phi_t}$. Integrate from an inner plane $x_m$, with potential $\psi_m$ and field $F_m$, to the surface:

$$\tfrac12\varepsilon_s\left(F_s^2-F_m^2\right)=kT\,n_i\left[e^{(\psi_s-V)/\phi_t}-e^{(\psi_m-V)/\phi_t}\right],$$

where $q\phi_t=kT$ was used. Gauss's law for the body, with zero field deep inside, gives $Q_s=-\varepsilon_sF_s$. Multiplying by $2\varepsilon_s$,

$$Q_s^2=(\varepsilon_sF_m)^2+K^2\left[e^{(\psi_s-V)/\phi_t}-e^{(\psi_m-V)/\phi_t}\right].$$

"Only electrons matter" now has a definite content: $\varepsilon_sF_m\ll|Q_s|$ and $n(x_m)\ll n(0)$. Under these two conditions

$$|Q_s|=K\,e^{(\psi_s-V)/(2\phi_t)} .$$

The factor 2 in the exponent is the effect of the square root.

**4. What is dropped when $V=0$.** Here both carriers can be kept. Put $u=\psi/\phi_t$ and $u_s=\psi_s/\phi_t$. Deep in the body $u=0$, $n=p=n_i$ and the field vanishes. The same integration with charge density $q(p-n)$ gives

$$Q_s^2=K^2\int_0^{u_s}\left(e^{u}-e^{-u}\right)du=K^2\left(2\sinh\frac{u_s}{2}\right)^2,\qquad |Q_s|=K\left(2\sinh\frac{u_s}{2}\right).$$

The electron-only formula $Ke^{u_s/2}$ exceeds this by $Ke^{-u_s/2}$, a fraction $e^{-u_s}$ of itself. The approximation therefore requires $\psi_s\gg\phi_t$. At $\psi_s=0$ it returns $K$ instead of zero, so it does not describe flat band.

**5. Is the total charge really the electron charge?** In a deep body at $V=0$ the integral of $qn$ diverges, because $n$ tends to $n_i$. The meaningful quantity is the excess over the bulk density. With $dx=-d\psi/F$ and $F=(K/\varepsilon_s)\left[2\sinh(u/2)\right]$,

$$q\int_0^\infty(n-n_i)\,dx=\frac K4\int_0^{u_s}\frac{e^u-1}{\sinh(u/2)}\,du=\frac K2\int_0^{u_s}e^{u/2}\,du=K\left(e^{u_s/2}-1\right).$$

The prefactor follows from $q\phi_tn_i=K^2/(2\varepsilon_s)$, and the middle step from $e^u-1=2e^{u/2}\sinh(u/2)$. In the same way the missing holes contribute

$$q\int_0^\infty(n_i-p)\,dx=K\left(1-e^{-u_s/2}\right).$$

The two parts add up to $K\left[2\sinh(u_s/2)\right]$, as they must. The excess electron charge differs from $Ke^{u_s/2}$ by $K$, a fraction $e^{-u_s/2}$. For $u_s\gg1$ this fraction is larger than the $e^{-u_s}$ found for the total charge. Identifying $|Q_I|$ with $|Q_s|$ is thus the more demanding of the two steps, and the same condition, $u_s\gg1$, covers it with a slower decay.

**6. What is dropped when $V>0$.** An undoped body has no acceptor ions to end the field below the electron layer. Suppose that a charge-free layer of thickness $d$ separates the electron layer from deeper, hole-rich material, and that the potential drops by $\Delta\psi$ across it. Its field is uniform, so

$$\varepsilon_sF_m=\frac{\varepsilon_s\,\Delta\psi}{d}.$$

This is the first term dropped in comment 3. It falls as $1/d$ at fixed $\Delta\psi$, so the formula with $V>0$ presupposes a body thick enough that $\varepsilon_s\Delta\psi/d\ll|Q_I|$.

**7. The electron layer in real space.** The electron-only equation can be integrated once more. With $F_m$ and $n(x_m)$ dropped, the first integral at any $x$ is $\varepsilon_sF=Ke^{(\psi-V)/(2\phi_t)}$. Separation of variables gives

$$\psi(x)=\psi_s-2\phi_t\ln\left(1+\frac x\ell\right),\qquad n(x)=\frac{n(0)}{(1+x/\ell)^2},\qquad \ell=\sqrt{\frac{2\varepsilon_s\phi_t}{q\,n(0)}}.$$

The charge between the surface and depth $x$ is

$$q\int_0^x n\,dx'=q\,n(0)\,\ell\,\frac{x}{x+\ell}.$$

As $x\to\infty$ it tends to $q\,n(0)\,\ell=\sqrt{2\varepsilon_s kT\,n(0)}$, which equals $Ke^{(\psi_s-V)/(2\phi_t)}$. This confirms by direct counting that the surface field is set by the electrons. Half of the charge lies within the depth $\ell$, and eliminating $n(0)$ gives

$$\ell=\frac{2\varepsilon_s\phi_t}{|Q_I|}.$$

**8. From the implicit equation to $W$.** Comments 2 and 3 combine to

$$V_G-V_{FB}-\psi_s=\frac{K}{C_{ox}}\,e^{(\psi_s-V)/(2\phi_t)} .$$

The unknown stands both inside and outside the exponential. The useful variable is the oxide drop in units of $2\phi_t$,

$$w=\frac{V_G-V_{FB}-\psi_s}{2\phi_t}=\frac{|Q_I|}{2\phi_tC_{ox}} .$$

Substitute $\psi_s=V_G-V_{FB}-2\phi_tw$ into the exponent:

$$2\phi_t\,w=\frac{K}{C_{ox}}\,e^{(V_G-V_{FB}-V)/(2\phi_t)}\,e^{-w}.$$

Divide by $2\phi_t$ and multiply by $e^{w}$:

$$w\,e^{w}=y,\qquad y=a\,e^{(V_G-V_{FB}-V)/(2\phi_t)},\qquad a=\frac{K}{2\phi_tC_{ox}} .$$

This is the defining equation of the Lambert function, so $w=W(y)$. Multiplication by $2\phi_tC_{ox}$ gives $|Q_I|$, and the definition of $w$ gives $\psi_s$. Both parts of the result are proved under the stated premises.

**9. Which branch, and is it unique?** The argument $y$ is positive. A real $w$ with $we^w>0$ must itself be positive. On $w>0$ the function $we^w$ has the derivative $(1+w)e^w>0$ and rises from zero without bound. It takes the value $y$ once, so there is one real solution, and it lies on the principal branch.

When $y$ is too large to be stored as a number, take the logarithm first:

$$w+\ln w=\ln a+\frac{V_G-V_{FB}-V}{2\phi_t}\equiv L .$$

The left side increases with $w$, so this form also has one root, and the large exponential is never formed.

**10. How the gate voltage is shared.** Differentiating $we^w=y$ gives $dW/dy=W/[y(1+W)]$. Since $dy/dV_G=y/(2\phi_t)$,

$$\frac{d|Q_I|}{dV_G}=C_{ox}\frac{w}{1+w},\qquad \frac{d\psi_s}{dV_G}=\frac{1}{1+w}.$$

For $w\ll1$ the surface potential follows the gate. For $w\gg1$ nearly the whole increment falls across the oxide. Since $V_G$ and $V$ enter $|Q_I|$ through their difference, raising both by the same amount leaves the charge unchanged and lifts $\psi_s$ by that amount.

**11. Weak inversion: why $2\phi_t$ and not $\phi_t$?** For $y\ll1$ the defining equation gives $W\approx y$, hence

$$|Q_I|\approx K\,e^{(V_G-V_{FB}-V)/(2\phi_t)} .$$

One decade of charge takes $2\phi_t\ln10$ of gate voltage. The surface density $n(0)$ grows as $e^{\psi_s/\phi_t}$, but comment 7 shows that the layer thins as $\ell\propto n(0)^{-1/2}$. Their product grows as $e^{\psi_s/(2\phi_t)}$. At $V=0$ this regime must also satisfy $\psi_s\gg\phi_t$, so it requires $1\ll e^{\psi_s/(2\phi_t)}\ll1/a$. Such a window exists when $a\ll1$.

**12. Where is the threshold?** The solution is smooth, so a threshold voltage has to be defined. One choice is the point $w=1$, at which $d|Q_I|/dV_G$ equals half of $C_{ox}$. There $y=e$, and

$$V_T=V_{FB}+V+2\phi_t\left[1+\ln\frac{2\phi_tC_{ox}}{K}\right].$$

No Fermi potential of a doped bulk enters. The oxide thickness does, through the logarithm: at fixed $V_{FB}$, a larger $C_{ox}$ raises this $V_T$.

Above threshold, use $w=L-\ln w$ together with $V_G-V_T=2\phi_t(L-1)$:

$$|Q_I|=C_{ox}(V_G-V_T)+2\phi_tC_{ox}\,(1-\ln w).$$

This is an identity within the model. The familiar straight line $C_{ox}(V_G-V_T)$ meets the solution at $w=e$ and lies above it for all larger $w$. Simple bounds follow as well. For $y\ge e$ we have $w\ge1$, so $w=\ln y-\ln w\le\ln y$. Hence $\ln w\le\ln\ln y$, and

$$\ln y-\ln\ln y\;\le\;W(y)\;\le\;\ln y .$$

**13. What if a few acceptors remain?** Let the body contain a uniform density $N_A$ of ionised acceptors, and take $V=0$. The zero of $\psi$ stays where comment 1 put it, so the gate equation keeps its form with the $V_{FB}$ of the undoped body. Bulk neutrality, $n-p+N_A=0$, now places the deep body at

$$u_b=-\operatorname{arsinh}\frac{N_A}{2n_i}.$$

The integration of comment 3, with the acceptor charge included, gives $Q_s^2=K^2G(u_s)$, where

$$G(u)=e^{u}-e^{u_b}+e^{-u}-e^{-u_b}+\frac{N_A}{n_i}(u-u_b).$$

The excess electron charge follows as in comment 5:

$$|Q_e|=\frac K2\int_{u_b}^{u_s}\frac{e^u-e^{u_b}}{\sqrt{G(u)}}\,du\;>\;\frac K2\int_{0}^{u_s}\frac{e^u-e^{u_b}}{\sqrt{G(u)}}\,du .$$

The inequality holds because the integrand is positive on the omitted interval. The right-hand side gives a lower bound that can be compared with the Lambert formula.

**14. Numerical illustration: high-resistivity float-zone silicon under 100 nm of SiO₂.** The wafer is modelled as an undoped body at 300 K with $V=0$ and $V_G-V_{FB}=$ 2 V. The static dielectric constant of silicon is 11.7 (compiled value, Ioffe Institute). The intrinsic density 10¹⁰ cm⁻³ and the relative permittivity 3.9 of the oxide are assumed model parameters.

The constants are:

- $\phi_t=$ 25.9 mV
- $C_{ox}=$ 3.45 × 10⁻⁸ F/cm²
- $K=$ 9.26 × 10⁻¹² C/cm²
- $a=$ 0.00519

The logarithm of the argument is $L=$ 33.4, and the solution of $w+\ln w=L$ is $w=$ 30.0. The results are:

| Quantity | Value |
|---|---|
| electron charge $\lvert Q_I\rvert$ | 5.36 × 10⁻⁸ C/cm² |
| surface potential $\psi_s$ | 0.448 V |
| threshold $V_T-V_{FB}$ at $w=1$ | 0.324 V |
| surface density $n(0)$ | 3.35 × 10¹⁷ cm⁻³ |
| depth $\ell$ holding half the charge | 9.99 nm |

The straight line $C_{ox}(V_G-V_T)$ would give 5.79 × 10⁻⁸ C/cm², which is above the solution, as comment 12 requires for $w>e$.

Two of the assumptions, electron-only charge and Boltzmann statistics, can be checked with these values. The fraction $e^{-u_s/2}$ of comment 5 is 1.73 × 10⁻⁴, so counting electrons alone is consistent. For the statistics, take the band gap of 1.12 eV (compiled value, Wing 2021) and assume the intrinsic level at midgap. The conduction-band edge at the surface then lies 4.34 $kT$ above the Fermi level. The Boltzmann factor at the band edge exceeds the Fermi occupation there by the factor $1+e^{-\eta}=$ 1.013, where $\eta$ is that distance in units of $kT$.

Finally, let the model wafer contain an assumed residual acceptor density of 10¹² cm⁻³. Solving the gate equation with the $G$ of comment 13 gives a surface potential of 0.448 V. The lower bound on the electron charge evaluates to 99.4 % of the Lambert value. At this bias the undoped formula therefore overstates the electron charge of the lightly doped model by less than 1.00 % of the formula's value.